# Why a dual-gated graphene junction shows six photovoltage sign regions: a numerical check

```python
# Result under test: the hot-carrier photovoltage V = (S2 - S1)*dT of a graphene
# junction has six domains of alternating sign in the plane of two gate voltages.
# S1, S2: Seebeck coefficients left and right; dT: carrier heating at the junction.
# mu: chemical potential from the Dirac point (eV, positive for electrons).
# Model conductivity: sigma(E) = sigma0*(1 + E^2/Delta^2), elastic scattering.
# V is the right contact potential minus the left one, at zero current.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.ndimage import label
from scipy.optimize import brentq
from scipy.special import spence, expit

q = const.e
kB = const.k / q                      # eV/K
T0 = 300.0                            # K
Delta = 0.060                         # eV
sigma0 = 0.2e-3                       # S
velocity = 1.0e6                      # m/s
hv = const.hbar * velocity / q        # eV m
eps_r, d_back, d_top = 4.0, 300e-9, 30e-9
C_back = eps_r * const.epsilon_0 / d_back
C_top = eps_r * const.epsilon_0 / d_top
ratio = C_top / C_back
xi, arm, width = 1e-6, 5e-6, 5e-6     # m
power = 0.5e-6                        # W absorbed


def sigma_model(E):
    return sigma0 * (1 + (E / Delta)**2)


x_grid = np.linspace(-45, 45, 9001)
minus_df = 0.25 / np.cosh(x_grid / 2)**2


def moment(j, mu, T, sigma=sigma_model):
    """Integral of (E-mu)^j sigma(E) (-df/dE), from the definition."""
    t = kB * T
    y = (t * x_grid)**j * sigma(mu + t * x_grid) * minus_df
    return np.sum(y) * (x_grid[1] - x_grid[0])


def seebeck_integral(mu, T, sigma=sigma_model):
    return -moment(1, mu, T, sigma) / (T * moment(0, mu, T, sigma))


def thermal_width(T):
    return np.sqrt(Delta**2 + (np.pi * kB * T)**2 / 3)


def seebeck(mu, T=T0):
    return -(np.pi**2 * kB**2 * T / 3) * 2 * mu / (mu**2 + thermal_width(T)**2)


def density(mu, T=T0):
    """Electrons minus holes per m^2 in the Dirac bands."""
    eta = mu / (kB * T)
    f1 = -spence(1 + np.exp(eta)) + spence(1 + np.exp(-eta))
    return 2 / np.pi * (kB * T / hv)**2 * f1


def kappa(mu, T=T0):
    """Open-circuit electronic sheet thermal conductance, W/K."""
    k0, k1, k2 = (moment(j, mu, T) for j in range(3))
    return (k2 - k1**2 / k0) / T


def heating(mu1, mu2):
    g = (kappa(mu1) + kappa(mu2)) / xi / np.tanh(arm / xi)
    return power / (width * g)


# Seebeck formula against the transport integrals
for mu in (-0.3, -0.05, 0.02, 0.08, 0.25):
    for T in (50.0, 300.0, 400.0):
        assert np.isclose(seebeck(mu, T), seebeck_integral(mu, T), rtol=1e-8)


# Mott formula for another conductivity: relative error must fall as T^2
def sigma_other(E):
    return np.sqrt(Delta**2 + E**2)


mott_error = []
for T in (100.0, 50.0):
    mu = 0.1
    slope = mu / (Delta**2 + mu**2)   # d ln(sigma)/d mu
    mott = -np.pi**2 * kB**2 * T / 3 * slope
    mott_error.append(abs(mott / seebeck_integral(mu, T, sigma_other) - 1))
assert 3.5 < mott_error[0] / mott_error[1] < 4.5

# Carrier density against direct integration of the density of states
for mu in (0.03, 0.15):
    def occupied(E):
        f = expit(-(E - mu) / (kB * T0)) - expit(-(E + mu) / (kB * T0))
        return 2 * E / (np.pi * hv**2) * f
    n_direct = quad(occupied, 0, 1.5, points=[mu], epsrel=1e-10, limit=200)[0]
    assert np.isclose(n_direct, density(mu), rtol=1e-7)


# Heat equation solved on a mesh, with unequal arms
def heat_mesh(k_left, k_right, N):
    h = arm / N
    cell_k = np.r_[np.full(N, k_left), np.full(N, k_right)]
    link = cell_k / h
    loss = cell_k * h / xi**2 / 2
    M = 2 * N - 1                     # interior nodes, cold ends
    bands = np.zeros((3, M))
    bands[1] = link[:-1] + link[1:] + loss[:-1] + loss[1:]
    bands[0, 1:] = -link[1:-1]
    bands[2, :-1] = -link[1:-1]
    source = np.zeros(M)
    source[N - 1] = power / width
    return solve_banded((1, 1), bands, source)[N - 1]


mu_a, mu_b = 0.05, -0.2
dT_coarse = heat_mesh(kappa(mu_a), kappa(mu_b), 500)
dT_fine = heat_mesh(kappa(mu_a), kappa(mu_b), 1000)
assert np.isclose(dT_fine, heating(mu_a, mu_b), rtol=1e-4)


# Domain counting; a thin band around zero keeps touching corners separate
def domains(f, scale):
    cut = 1e-3 * scale
    return label(f > cut)[1] + label(f < -cut)[1]


def plane_count(F1, F2, span, scale=1.0):
    m = np.linspace(-span, span, 800)
    return domains(F2(m)[None, :] - F1(m)[:, None], scale)


def loop_changes(F1, F2, radius):
    a = np.linspace(0, 2 * np.pi, 20000, endpoint=False) + 1e-4
    s = np.sign(F2(radius * np.sin(a)) - F1(radius * np.cos(a)))
    return int(np.sum(s != np.roll(s, 1)))


def unit_S(m):
    return -2 * m / (1 + m**2)


def wide_S(m):
    return -2 * m / (1.5**2 + m**2)


def other_S(m):
    return -m * np.exp(1 - np.abs(m))


def reversing(m):
    return m - m**3 / 6


count_model = plane_count(unit_S, unit_S, 6)
count_other = plane_count(other_S, other_S, 6)
count_small = plane_count(unit_S, unit_S, 0.95)
count_unequal = plane_count(unit_S, wide_S, 6)
loop_equal = loop_changes(unit_S, unit_S, 6)
loop_unequal = loop_changes(unit_S, wide_S, 6)
count_field = plane_count(np.arctan, np.arctan, 6)
count_reversing = plane_count(reversing, reversing, 6)
assert count_model == count_other == 6
assert count_small == 2 and count_unequal == 4
assert loop_equal == loop_unequal == 6
assert count_field == 2 and count_reversing == 4

# Real gate plane, without and with quantum capacitance
mu_tab = np.linspace(-0.6, 0.6, 24001)
u_tab = q * density(mu_tab) / C_back
assert np.all(np.diff(u_tab) > 0)


def mu_gate(u, series=0.0):
    return np.interp(u, u_tab + series * mu_tab, mu_tab)


Vb_max, Vt_max = 40.0, 8.0
Vb_axis = np.linspace(-Vb_max, Vb_max, 800)[:, None]
Vt_axis = np.linspace(-Vt_max, Vt_max, 1600)[None, :]
mu_peak = thermal_width(T0)
S_peak = abs(seebeck(mu_peak))
u_region2 = Vb_axis + ratio * Vt_axis
count_gate = domains(seebeck(mu_gate(u_region2))
                     - seebeck(mu_gate(Vb_axis)), S_peak)
count_qc = domains(seebeck(mu_gate(u_region2, 1 + ratio))
                   - seebeck(mu_gate(Vb_axis, 1.0)), S_peak)
assert count_gate == 6 and count_qc == 6

# Reversals on a cut at fixed back gate, located with the transport integrals
Vb_cut = 30.0
mu_cut = float(mu_gate(Vb_cut))
S_cut = seebeck_integral(mu_cut, T0)
partner = brentq(lambda m: seebeck_integral(m, T0) - S_cut, 1e-4, mu_peak)
assert np.isclose(partner, mu_peak**2 / mu_cut, rtol=1e-6)
Vt_partner = (q * density(partner) / C_back - Vb_cut) / ratio
Vb_cross = q * density(mu_peak) / C_back
touch = [seebeck_integral(m, T0) - seebeck_integral(mu_peak, T0)
         for m in np.linspace(-0.4, 0.4, 81)]
assert min(touch) > -1e-12            # no reversal when region 1 is at its peak
sweep = np.linspace(-0.4, 0.4, 800)
assert np.sum(np.diff(np.sign(seebeck(sweep) - seebeck(0.0))) != 0) == 1

# Voltage from the line integral of S dT through a junction of finite width
x = np.linspace(-arm, arm, 200001)
x_mid = (x[1:] + x[:-1]) / 2
profile = np.sinh((arm - np.abs(x)) / xi) / np.sinh(arm / xi)


def line_voltage(mu1, mu2, dT, w):
    mu_x = mu1 + (mu2 - mu1) * (1 + np.tanh(x_mid / w)) / 2
    return -np.sum(seebeck(mu_x) * np.diff(dT * profile))


def finite_heating(mu1, mu2, dT):
    """Integral of S2-S1 over carrier temperature at fixed densities."""
    nodes, weights = np.polynomial.legendre.leggauss(4)
    total = 0.0
    for z, wt in zip(nodes, weights):
        T = T0 + dT * (1 + z) / 2
        hot = [brentq(lambda m: density(m, T) - density(m0), -0.6, 0.6)
               for m0 in (mu1, mu2)]
        total += wt * dT / 2 * (seebeck(hot[1], T) - seebeck(hot[0], T))
    return total


print(f"Temperature {T0:.0f} K; Delta {Delta*1e3:.0f} meV; "
      f"sigma0 {sigma0*1e3:.1f} mS; velocity {velocity:.1e} m/s")
print(f"Dielectrics: relative permittivity {eps_r:.1f}, "
      f"back {d_back*1e9:.0f} nm, top {d_top*1e9:.0f} nm")
print(f"Cooling length {xi*1e6:.1f} um; arm length {arm*1e6:.1f} um; "
      f"width {width*1e6:.1f} um; absorbed power {power*1e6:.2f} uW")
print(f"Thermal energy kT: {kB*T0*1e3:.2f} meV")
n_delta = Delta**2 / (np.pi * hv**2)
print(f"Model mobility sigma0/(e n_Delta): "
      f"{sigma0/(q*n_delta)*1e4:.0f} cm2/Vs")
print(f"Density per back-gate volt: {C_back/q*1e-4:.3e} cm^-2/V")
print(f"Capacitance ratio top/back: {ratio:.2f}")
print(f"Seebeck extremum at |mu| = Delta_T: {mu_peak*1e3:.2f} meV")
print(f"Largest |S|: {S_peak*1e6:.2f} uV/K")
print(f"Density at extremum: {density(mu_peak)*1e-4:.3e} cm^-2")
print(f"Back-gate voltage at nodal crossing: {Vb_cross:.2f} V")
print(f"Cut at Vb = {Vb_cut:.0f} V: mu1 {mu_cut*1e3:.2f} meV, "
      f"partner mu2 {partner*1e3:.2f} meV")
print(f"Reversals on this cut: Vt = {Vt_partner:.3f} V and Vt = {0.0:.3f} V")
print("Six settings: Vb, Vt (V); mu1, mu2 (meV); S1, S2 (uV/K); dT (K); V (uV)")
results = []
for side in (1, -1):
    for Vt in (-6.0, -2.0, 4.0):
        Vb_i, Vt_i = side * Vb_cut, side * Vt
        m1 = float(mu_gate(Vb_i))
        m2 = float(mu_gate(Vb_i + ratio * Vt_i))
        dT = heating(m1, m2)
        V = (seebeck(m2) - seebeck(m1)) * dT
        assert np.isclose(line_voltage(m1, m2, dT, 1e-9), V, rtol=0.01)
        V_wide = line_voltage(m1, m2, dT, 50e-9)
        V_hot = finite_heating(m1, m2, dT)
        assert np.sign(V_wide) == np.sign(V) == np.sign(V_hot)
        results.append((m1, m2, dT, V, V_wide / V - 1, V_hot / V - 1))
        print(f"  {Vb_i:+.0f}, {Vt_i:+.0f}; {m1*1e3:+.1f}, {m2*1e3:+.1f}; "
              f"{seebeck(m1)*1e6:+.2f}, {seebeck(m2)*1e6:+.2f}; "
              f"{dT:.3f}; {V*1e6:+.2f}")
assert [int(np.sign(r[3])) for r in results] == [1, -1, 1, -1, 1, -1]

print(f"Domains: model S {count_model}, other single-peaked S {count_other}")
print(f"Domains if gates stop at 0.95 of the extremum: {count_small}")
print(f"Unequal widths (ratio 1.5): domains {count_unequal}, "
      f"sign changes on large loop {loop_unequal}")
print(f"Equal widths: sign changes on large loop {loop_equal}")
print(f"Built-in field, positive photoconductivity: domains {count_field}")
print(f"Built-in field, one sign-changing photoconductivity (other shapes can give six domains): "
      f"domains {count_reversing}")
print(f"Gate window: Vb +/-{Vb_max:.0f} V, Vt +/-{Vt_max:.0f} V")
print(f"Domains in gate plane: {count_gate}; "
      f"with quantum capacitance: {count_qc}")
print(f"Heating mesh shift, 500 to 1000 cells per arm: "
      f"{abs(dT_fine/dT_coarse-1):.1e} (relative)")
print(f"Mott relative error, second conductivity: "
      f"{mott_error[0]:.2e} at 100 K, {mott_error[1]:.2e} at 50 K")

# Sizes of neglected effects
mu_qc = float(mu_gate(Vb_cut, 1.0))
assert np.isclose(mu_gate(Vb_cut + ratio * mu_qc, 1 + ratio), mu_qc, rtol=1e-5)
print(f"Quantum capacitance moves the equal-mu reversal at Vb = "
      f"{Vb_cut:.0f} V to Vt = {mu_qc:.3f} V")
print(f"Quantum capacitance moves the back-gate crossing to "
      f"{Vb_cross+mu_peak:.2f} V")
print(f"Largest change of V, tanh mu profile of scale 50 nm, sharp-junction temperature profile kept: "
      f"{100*max(abs(r[4]) for r in results):.2f} %")
print(f"Largest change of V from finite heating: "
      f"{100*max(abs(r[5]) for r in results):.2f} %")
m1, m2, dT, V = results[0][:4]
lorenz = np.pi**2 / 3 * kB**2
print(f"Thermal conductance / Wiedemann-Franz value at first setting: "
      f"{kappa(m1)/(lorenz*moment(0, m1, T0)*T0):.3f}")
photon, drift = 1.5, 50e-9            # eV, m
resistance = sum(arm / (width * moment(0, m, T0)) for m in (m1, m2))
V_drift = power / photon * drift / arm * resistance
print(f"Direct drift estimate with doped-arm conductivity, an underestimate at this p-n junction ({photon:.1f} eV photons, {drift*1e9:.0f} nm "
      f"path): {V_drift*1e6:.2f} uV, or {100*V_drift/abs(V):.2f} % of V")
field_b, field_t = Vb_max / d_back, Vt_max / d_top
print(f"Largest gate fields: back {field_b*1e-8:.2f} MV/cm, "
      f"top {field_t*1e-8:.2f} MV/cm")
barrier, mass = 3.0, 0.4
exponent = (4 * np.sqrt(2 * mass * const.m_e) * (barrier * q)**1.5
            / (3 * const.hbar * q * field_t))
print(f"Top-gate tunnelling exponent ({barrier:.0f} eV barrier, "
      f"{mass:.1f} electron masses): {exponent:.1f}")
print("checks complete")
```

Printed output:

```
Temperature 300 K; Delta 60 meV; sigma0 0.2 mS; velocity 1.0e+06 m/s
Dielectrics: relative permittivity 4.0, back 300 nm, top 30 nm
Cooling length 1.0 um; arm length 5.0 um; width 5.0 um; absorbed power 0.50 uW
Thermal energy kT: 25.85 meV
Model mobility sigma0/(e n_Delta): 4720 cm2/Vs
Density per back-gate volt: 7.368e+10 cm^-2/V
Capacitance ratio top/back: 10.00
Seebeck extremum at |mu| = Delta_T: 76.15 meV
Largest |S|: 96.25 uV/K
Density at extremum: 5.774e+11 cm^-2
Back-gate voltage at nodal crossing: 7.84 V
Cut at Vb = 30 V: mu1 167.01 meV, partner mu2 34.72 meV
Reversals on this cut: Vt = -2.726 V and Vt = 0.000 V
Six settings: Vb, Vt (V); mu1, mu2 (meV); S1, S2 (uV/K); dT (K); V (uV)
  +30, -6; +167.0, -167.0; -72.66, +72.66; 3.671; +533.51
  +30, -2; +167.0, +89.0; -72.66, -95.09; 5.000; -112.15
  +30, +4; +167.0, +260.8; -72.66, -51.79; 2.313; +48.26
  -30, +6; -167.0, +167.0; +72.66, -72.66; 3.671; -533.51
  -30, +2; -167.0, -89.0; +72.66, +95.09; 5.000; +112.15
  -30, -4; -167.0, -260.8; +72.66, +51.79; 2.313; -48.26
Domains: model S 6, other single-peaked S 6
Domains if gates stop at 0.95 of the extremum: 2
Unequal widths (ratio 1.5): domains 4, sign changes on large loop 6
Equal widths: sign changes on large loop 6
Built-in field, positive photoconductivity: domains 2
Built-in field, one sign-changing photoconductivity (other shapes can give six domains): domains 4
Gate window: Vb +/-40 V, Vt +/-8 V
Domains in gate plane: 6; with quantum capacitance: 6
Heating mesh shift, 500 to 1000 cells per arm: 9.4e-06 (relative)
Mott relative error, second conductivity: 1.36e-02 at 100 K, 3.16e-03 at 50 K
Quantum capacitance moves the equal-mu reversal at Vb = 30 V to Vt = 0.167 V
Quantum capacitance moves the back-gate crossing to 7.91 V
Largest change of V, tanh mu profile of scale 50 nm, sharp-junction temperature profile kept: 3.39 %
Largest change of V from finite heating: 0.56 %
Thermal conductance / Wiedemann-Franz value at first setting: 0.993
Direct drift estimate with doped-arm conductivity, an underestimate at this p-n junction (1.5 eV photons, 50 nm path): 3.56 uV, or 0.67 % of V
Largest gate fields: back 1.33 MV/cm, top 2.67 MV/cm
Top-gate tunnelling exponent (3 eV barrier, 0.4 electron masses): 84.2
checks complete
```
